# Knudsen diffusion time and quasi-steady precursor profiles in a deep hole

## Problem

Silicon is deposited from silane, SiH$_4$, at 900 K and 0.2 Torr. The film grows at 10 nm/min on a surface containing cylindrical holes of depth $L=10$ µm and diameter $d=100$ nm, open at the top and closed at the bottom.

1. Estimate the time in which silane diffuses into a hole.
2. Decide whether the silane profile may be calculated as a steady one while the hole slowly closes.
3. Find a situation in which the short diffusion time does not justify a steady description of the deposition.

Assume that molecules leave the walls diffusely (cosine law) at the wall temperature. Take the reaction probability per wall hit, $s$, to be small and independent of gas density.

## Solution

### Diffusivity from wall-to-wall flights

With a collision diameter of roughly 0.4 nm, the mean free path in the gas is about 660 µm, far larger than $d$. Molecules therefore fly from wall to wall. Their mean speed is

$$v=\sqrt{\frac{8k_BT}{\pi m}}\approx 770\ \text{m/s}.$$

Let $\alpha$ be the angle between a flight and the hole axis, and $\beta$ the angle, in the cross-section, between the flight's projection and the wall normal. The projected chord is $d\cos\beta$, so the flight length is $\ell=d\cos\beta/\sin\alpha$ and the axial step is $\ell\cos\alpha$. The cosine law gives the weight $(1/\pi)\sin^2\alpha\cos\beta\,d\alpha\,d\beta$, with $0<\alpha<\pi$ and $|\beta|<\pi/2$. Hence

$$\langle\ell\rangle=\frac d\pi\int_0^\pi\sin\alpha\,d\alpha\int_{-\pi/2}^{\pi/2}\cos^2\beta\,d\beta=\frac d\pi\cdot2\cdot\frac\pi2=d,$$

$$\langle\ell^2\cos^2\alpha\rangle=\frac{d^2}\pi\int_0^\pi\cos^2\alpha\,d\alpha\int_{-\pi/2}^{\pi/2}\cos^3\beta\,d\beta=\frac{d^2}\pi\cdot\frac\pi2\cdot\frac43=\frac{2d^2}3.$$

Fast molecules leave a wall more often, in proportion to their speed $u$. If $f(u)$ is the speed distribution in the gas, the emitted distribution is $uf(u)/v$, and its average of $1/u$ is $\int f\,du/v=1/v$. Speed and direction are independent, so the mean flight time is $d/v$.

Successive axial steps are independent and average to zero, so their mean squares add. In one dimension the mean squared displacement is $2Dt$, which gives

$$D=\frac{2d^2/3}{2d/v}=\frac{dv}{3}\approx0.257\ \text{cm}^2/\text{s}.$$

### The diffusion time

The characteristic time is

$$\frac{L^2}{D}=\frac{3L^2}{dv}=\frac{(10^{-3}\ \text{cm})^2}{0.257\ \text{cm}^2/\text{s}}\approx3.9\ \text{µs}.$$

Two more specific times show what this scale means. Measure $z$ from the mouth and let $T(z)$ be the mean time to leave from $z$. During a short time $\delta t$ the mean squared step is $2D\,\delta t$, so $T=\delta t+T+D\,\delta t\,T''$, or $DT''=-1$. With $T(0)=0$ and $T'(L)=0$,

$$T(z)=\frac{Lz-z^2/2}{D},\qquad T(L)=\frac{L^2}{2D}\approx1.9\ \text{µs}.$$

Dividing by $d/v$ gives $3L^2/(2d^2)=15\,000$ flights. Simulated random flights with a mirror-reflecting bottom gave exit times about 1.25 times this formula for $L/d=10$ and 1.08 times for $L/d=40$; starting from a diffusely emitting bottom the ratios are lower by about 3% and by less than 1%, respectively. The excess falls as the hole becomes relatively deeper. At $L/d=100$ it is about 3% for the mirror bottom, so the exit time is nearer 2.0 µs, and $\tau_1$ below is longer than the diffusion estimate by a similar amount.

Now let an empty hole fill without reaction, with density $n_0$ held at the mouth. The deficit $q=1-n/n_0$ starts at 1, vanishes at the mouth and has zero slope at the bottom. It is a sum of $\sin(p_jz)$ with $p_j=(2j+1)\pi/(2L)$, $j=0,1,\dots$. The initial coefficients are

$$\frac2L\int_0^L\sin(p_jz)\,dz=\frac{2}{p_jL}=\frac{4}{(2j+1)\pi},$$

because $\cos(p_jL)=0$. Each term decays at the rate $Dp_j^2$. At late times the first dominates, and the bottom deficit is

$$q(L,t)\approx\frac4\pi e^{-t/\tau_1},\qquad \tau_1=\frac{4L^2}{\pi^2D}\approx1.58\ \text{µs}.$$

Setting this to 0.01 gives $t_{99}=\tau_1\ln(400/\pi)\approx7.7$ µs. The next term decays nine times faster and is negligible by then. "Several microseconds" thus describes both the diffusion scale and the nearly complete filling.

### The profile during growth

The wall receives $nv/4$ molecules per area and time. Let the diameter $d(t)$ be uniform along the hole. Conservation in a slice gives

$$\frac{\partial}{\partial t}\left(\frac{\pi d^2}{4}n\right)=\frac{\pi d^2}{4}D\frac{\partial^2n}{\partial z^2}-\pi d\,s\frac{nv}{4}.$$

Division by $\pi d^2/4$ yields

$$\frac{\partial n}{\partial t}=D\frac{\partial^2n}{\partial z^2}-\left(k+\frac{2\dot d}{d}\right)n,\qquad k=\frac{sv}{d}.$$

First hold $d$ fixed. Consumption on the bottom disc is neglected, since its area is 0.25% of the side wall's. The steady equation $Dn''=kn$, with $n(0)=n_0$ and $n'(L)=0$, has the solution

$$\frac{n_s}{n_0}=\frac{\cosh(\phi y)}{\cosh\phi},\qquad y=1-\frac zL,\qquad \phi^2=\frac{kL^2}{D}=3s\frac{L^2}{d^2}.$$

The growth rate fixes $s$. If each reacting molecule adds one silicon atom of volume $\Omega\approx0.0200$ nm$^3$, then $g=s(n_0v/4)\Omega$. With $n_0=2.15\times10^{15}$ cm$^{-3}$,

$$s=\frac{4g}{n_0v\Omega}\approx2.0\times10^{-5},\qquad\phi\approx0.78,\qquad\frac{n_s(L)}{n_0}=\frac1{\cosh\phi}\approx0.76.$$

A steady profile need not be a flat one: here the bottom receives about a quarter less silane than the mouth. The value 0.76 belongs to the diffusion limit; following the wall-to-wall flights exactly lowers it to about 0.75.

Reaction also shortens the relaxation. A deviation from $n_s$ obeys the same equation with zero density at the mouth, so each mode decays at $Dp_j^2+k$. The slowest time becomes $1/(1/\tau_1+k)\approx1.27$ µs.

### How far the gas lags behind the closing hole

Film grows on both sides of the diameter, so $\dot d=-2g$. The remaining closing time is

$$t_c=\frac d{2g}=\frac{100\ \text{nm}}{20\ \text{nm/min}}=5\ \text{min}=300\ \text{s}.$$

Write $n=n_s+\delta$, where $n_s$ is the steady profile for the present diameter. Since $\dot d/d=-1/t_c$, its time derivative is $-(1/t_c)\,\partial n_s/\partial\ln d$. Substitution and $Dn_s''=kn_s$ give

$$\frac{\partial\delta}{\partial t}=D\delta''-k\delta+\frac{2\delta}{t_c}+\frac{n_0S}{t_c},\qquad S=\frac1{n_0}\left(2n_s+\frac{\partial n_s}{\partial\ln d}\right).$$

After the initial transient, $\delta$ is of first order in $1/t_c$. Its slow time derivative and $2\delta/t_c$ are of second order. To leading order,

$$D\delta''-k\delta=-\frac{n_0S}{t_c},\qquad\delta(0)=0,\quad\delta'(L)=0.$$

The size of $S$ is needed. At fixed $s$, $\phi\propto1/d$, so $\partial/\partial\ln d=-\phi\,\partial/\partial\phi$ and

$$S=\frac{(2+\phi\tanh\phi)\cosh(\phi y)-\phi y\sinh(\phi y)}{\cosh\phi}.$$

At the mouth, $y=1$, this is 2. At the bottom, $y=0$, it is positive. Its slope is

$$\frac{\partial S}{\partial y}=\frac{\phi\cosh(\phi y)}{\cosh\phi}\left[(1+\phi\tanh\phi)\tanh(\phi y)-\phi y\right].$$

The bracket is zero at $y=0$, is concave in $y$, and equals $(\sinh\phi\cosh\phi-\phi)/\cosh^2\phi>0$ at $y=1$. It is therefore nonnegative between these points, and $0<S\le2$.

The lag cannot be negative. At a negative minimum, $D\delta''-k\delta$ would be positive, whereas the right side is negative; at the bottom the zero slope permits the same argument after mirror reflection. Compare $\delta$ with the solution of $Dw''=-2n_0/t_c$ under the same boundary conditions:

$$w=\frac{2n_0}{Dt_c}\left(Lz-\frac{z^2}{2}\right).$$

The difference obeys $D(w-\delta)''=-(2-S)n_0/t_c-k\delta\le0$. Its slope decreases to zero at the bottom, so the slope is nonnegative throughout, and $w-\delta$, zero at the mouth, is nonnegative too. Thus

$$0\le\frac\delta{n_0}\le\frac{L^2/D}{t_c}\approx\frac{3.9\ \text{µs}}{300\ \text{s}}\approx1.3\times10^{-8}.$$

This is a leading-order bound relative to the mouth density. It refers to the mean density: the hole holds only about 140 molecules at a time, a number that fluctuates by about 8%, and a uniform 10 nm hole holds about 0.2 on average. In a simulation started from the steady profile, with $t_c$ artificially reduced to $1000L^2/D$, the bottom lag after $5L^2/D$ was 0.76 of the bound.

The answer to question 2 is yes: the gas has a quasi-steady profile, which changes as the hole narrows but follows the current diameter. The derivation assumes uniform narrowing. Here the bottom grows more slowly than the mouth, which changes the hole's shape, but the gas and growth time scales remain widely separated.

### When the surface is slower than the gas

The coefficient $s$ must itself have settled. After growth starts, the surface coverage $\theta$ needs time to settle, and the growth of one atomic layer, about 0.8 s here for a (100) layer (0.9 s for (111), 1.2 s for (110)), sets a rough scale; nucleation on a foreign surface is not covered by this estimate. In a simple site-blocking model, $\dot\theta=a(1-\theta)-b\theta$ with steady growth $b\theta=a(1-\theta)$ of one layer per 0.8 s, the relaxation time is $1/(a+b)=\theta(1-\theta)\times0.8$ s: 0.2 s at $\theta=0.5$ and 0.07 s at $\theta=0.1$, still far longer than the gas times. The flat-surface time constant shrinks as $\theta\to0$ or $\theta\to1$; for unit sticking on empty sites it is only 16 µs. Inside the hole, starting from bare walls, the sticking at the bottom comes within 1% of its steady value after about 1.2 s for a mouth coverage of 0.5 and about 0.4 s for 0.99. A steady gas profile with constant $s$ is not assured during that interval.

A saturating pulse, as in atomic layer deposition, answers question 3. Suppose every molecule sticks promptly to an empty site, one molecule per site, and full sites are inert. A filled region then advances to depth $x$. The gas inside it has an almost linear profile and delivers the flux $Dn_0/x$ to the front:

$$\frac{\pi d^2}{4}\frac{Dn_0}{x}=\pi d\,\sigma\frac{dx}{dt}.$$

Here $\sigma$ is the site density. Integrating $x\,dx=(dDn_0/4\sigma)\,dt$ from 0 to $L$ gives

$$t_{\text{pulse}}=\frac{4\sigma}{dn_0}\,\frac{L^2}{2D}.$$

The first factor is the number of wall sites divided by the number of gas molecules in a uniformly filled hole. For $\sigma=6.8\times10^{14}$ cm$^{-2}$, the atom density of a Si(100) plane, and the same gas conditions, these numbers are $2.1\times10^7$ and about 170. Their ratio, $1.26\times10^5$, turns 1.95 µs into 0.25 s. A cylindrical wall is not a single crystal face; the (111) and (110) densities, $7.8$ and $9.6\times10^{14}$ cm$^{-2}$, give 0.28 s and 0.35 s. The gas adjusts quickly behind the front, but the coverage and the front position are not steady. The formula needs a sharp front, that is, a sticking probability $s_0$ on empty sites with $3s_0L^2/d^2\gg1$. For $s_0=10^{-2}$ the bottom reaches 99% coverage in about 0.25 s in the diffusion limit, and in about 0.26 s when the wall-to-wall flights are followed exactly. For $s_0=2\times10^{-5}$, the value found above for silane, no front forms and the same coverage takes about 4 s.

### A few cases

All rows have $L=10$ µm. The growth rate is held at 10 nm/min in the first three.

| Case | $L^2/D$ | Slower process | Its time |
|---|---:|---|---:|
| 100 nm, 900 K | 3.9 µs | hole closing | 300 s |
| 10 nm, 900 K | 39 µs | hole closing | 30 s |
| 100 nm, start of growth | 3.9 µs | one atomic layer | 0.8 s |
| 100 nm, saturating pulse | 3.9 µs | filling wall sites | 0.25 s |
| 100 nm, 300 K, transport alone | 6.7 µs | none considered | – |

Narrowing by a factor of ten raises the lag bound a hundredfold, because diffusion slows while less closing time remains. It is still only $1.3\times10^{-6}$. The 10 nm row is an idealized uniform hole: there $\phi\approx7.8$ and the bottom density is only about $8\times10^{-4}n_0$, or $6\times10^{-4}n_0$ if the 0.4 nm molecular size is subtracted from the diameter. If each depth grows in proportion to its own gas density, the bottom is still about 56 nm wide when the mouth reaches 10 nm, so the mouth pinches off over a void. The gas then relaxes in about 3 µs, against 30 s of remaining closing time.

### Relation to a real process

The chosen temperature, pressure and growth rate are rough values for low-pressure silicon deposition. Real silane kinetics need not be proportional to gas density, because adsorbed species can block sites. In the opposite limit of a density-independent rate, with the same consumption at the mouth, $Dn''=kn_0$ gives a bottom density of $1-\phi^2/2\approx0.70$ times $n_0$, instead of 0.76. The growth rate would then be uniform, but only while the bottom density stays positive, which requires $\phi<\sqrt2$, or $d$ above about 55 nm here. The diffusion time $L^2/D$ does not change. Both limits take silane as the only depositing species. They ignore the two H$_2$ molecules released per silicon atom, which add about $0.12n_0$ of hydrogen at the bottom; any effect of hydrogen on $s$ is not modelled. If a share of the growth at the mouth came instead from species that stick on the first hit, these would deposit near the mouth, and the bottom-to-mouth growth ratio would fall from 0.76 to about 0.70 for a 10% share and 0.57 for a 30% share.

Reversible adsorption adds a waiting time $t_s$ to each flight and multiplies the transit time by $1+t_sv/d$, as long as the coverage $n_0vt_s/(4\sigma)$ stays well below one monolayer. An assumed binding energy of 0.3 eV and attempt time of 0.1 ps give $t_s\approx4.8$ ps, an increase of about 4% at 900 K. At 300 K the same assumed values give $t_s\approx11$ ns and a factor of about 50, which would turn the 6.7 µs of the table into about 0.3 ms. The linear formula would match hole closing at $t_s=300\ \text{s}/15\,000=20$ ms, but at this pressure it fails much earlier: the linear estimate of the coverage reaches one monolayer at $t_s\approx16$ µs, where with one molecule per site half the sites are filled. With one molecule per site and $n_0$ held at the mouth, the factor for a molecule starting in the gas cannot exceed about $4\sigma/(dn_0)=1.26\times10^5$, so its mean exit time stays below about 0.25 s, far short of 300 s. A molecule that starts adsorbed needs $t_s$ in addition. The cap also disappears when the supply is removed and sites empty: for $t_s=20$ ms the bottom coverage then takes about 60 s to fall by half. Gas collisions are negligible at 0.2 Torr, where $d$ divided by the mean free path is $1.5\times10^{-4}$. In pure silane at 1 atm and the same temperature this ratio would be about 0.6, and the purely Knudsen estimate would no longer suffice. The numerical output below gives the remaining values.

## Numbers as computed

```
Hole depth: 10 um
Hole diameter: 100 nm
Depth/diameter: 100
Temperature: 900 K
SiH4 pressure: 0.2 Torr
SiH4 molar mass: 32.117 g/mol
Growth rate: 10 nm/min
Silicon lattice parameter: 0.543 nm
Mean molecular speed: 770.3 m/s
Mean chord/diameter: 1
Mean squared axial step/diameter^2: 0.6667
Knudsen diffusivity: 0.2568 cm2/s
Diffusion time L^2/D: 3.895 us
Mean exit time L^2/(2D): 1.947 us
Slowest filling time constant: 1.578 us
Bottom 99% filling time: 7.651 us
Mean number of wall flights: 1.5e+04
Random/formula exit time, L/d=10: 1.25
Random/formula exit time, L/d=40: 1.081
Mouth gas density: 2.146e+15 cm^-3
Volume per silicon atom: 0.02001 nm3
Inferred reaction probability: 2.015e-05
Reaction parameter phi: 0.7776
Bottom/mouth density: 0.7588
Wall reaction rate k: 0.1552 us^-1
Reactive relaxation time: 1.268 us
Hole closing time: 300 s
Relative lag bound: 1.298e-08
Simulated bottom lag/bound: 0.7638
Assumed collision diameter: 0.4 nm
Gas mean free path: 655.6 um
Diameter/mean free path: 0.0001525
Diameter/mean free path at 1 atm: 0.5797
Assumed binding energy: 0.3 eV
Assumed attempt time: 0.1 ps
Adsorption residence time: 4.785 ps
Residence increase of transit: 3.686 %
Critical residence time: 20 ms
Bottom area/side-wall area: 0.25 %
L^2/D at 300 K: 6.746 us
Narrowed diameter: 10 nm
L^2/D at narrowed diameter: 38.95 us
Remaining time at narrowed diameter: 30 s
Lag bound at narrowed diameter: 1.298e-06
Monolayer growth time: 0.8145 s
Adsorption site density: 6.783e+14 cm^-2
Gas molecules in uniformly filled hole: 168.5
Side-wall adsorption sites: 2.131e+07
Wall sites/gas molecules: 1.264e+05
Saturating pulse filling time: 0.2462 s
Simulated/formula pulse time: 0.9705
```
